\section*{Polysilicon depletion and flat-band voltage: comment on an argument}

\section{The argument under review}

The manuscript considers an n$^+$ polysilicon gate on HfO$_2$ and SiO$_2$ over p-type silicon. It assumes no charge in the dielectrics or at their interfaces, and then argues as follows.

\begin{quote}
A polysilicon gate depletes, and at threshold the depleted layer drops 39 mV. The gate voltage is a sum of potential drops, so this drop also enters the flat-band voltage, which must rise from $-1.054$ V to $-1.014$ V. Capacitance data confirm a shift: the flat-band capacitance calculated for an ideal gate is reached at a voltage displaced by 27 mV.
\end{quote}

The two pieces of evidence do not agree even in sign: the capacitance reading is displaced towards negative voltage. The question is what bending the gate has when the body is flat. That has to be calculated at flat band, not carried over from threshold.

The manuscript's parameters are $T=300$ K, 3 nm of HfO$_2$ (relative permittivity 20), 1 nm of SiO$_2$ (3.9), body doping $N_A=10^{18}$ cm$^{-3}$, active gate doping $N_P=5\times10^{19}$ cm$^{-3}$ and intrinsic density $n_i=10^{10}$ cm$^{-3}$. The thermal voltage is $V_t=k_BT/q=25.85$ mV.

\section{The voltage balance}

Let $\phi(x)$ be the electrostatic potential measured at the intrinsic level, which has the same meaning in the gate and the body because both are silicon. Each is taken to be in equilibrium with its own contact, with Boltzmann statistics and a carrier density fixed by the local potential. With the body contact at zero and the gate contact at $V_G$, the majority densities are
\begin{equation}
n_{\rm gate}=n_i e^{(\phi-V_G)/V_t},\qquad
p_{\rm body}=n_i e^{-\phi/V_t}.
\end{equation}
Setting them equal to the doping in the neutral interiors gives
\begin{equation}
\phi_{\rm gate}^{\rm bulk}=V_G+V_t\ln\frac{N_P}{n_i},\qquad
\phi_{\rm body}^{\rm bulk}=-V_t\ln\frac{N_A}{n_i}.
\end{equation}
The difference between these potentials is also the sum of three drops:
\begin{itemize}
\item $\psi_p$, gate bulk minus gate surface;
\item $D/C_{ox}$, across the dielectrics, where $D$ is the displacement directed from gate to body;
\item $\psi_s$, body surface minus body bulk.
\end{itemize}
Equating the two expressions and solving for $V_G$,
\begin{equation}
V_G=\phi_{ms}+\psi_s+\frac{D}{C_{ox}}+\psi_p,\qquad
\phi_{ms}=-V_t\ln\frac{N_PN_A}{n_i^2}.
\label{balance}
\end{equation}
Here $\phi_{ms}=-1.0536$ V. The dielectric stack is equivalent to 1.585 nm of SiO$_2$, so $C_{ox}=2.179\ \mu$F/cm$^2$.

The manuscript is right that $\psi_p$ stands in this sum. Its error is to treat $\psi_p$ as a constant of the gate. It is a function of $D$, and $D$ depends on bias.

\section{What a flat body requires of the gate}

Flat band means $\psi_s=0$. To find $D$ there, let $\psi$ be the body potential measured from its bulk value, and let $p_0\simeq N_A$ and $n_0=n_i^2/p_0$ be the bulk densities. The net acceptor density is $p_0-n_0$, so the charge density is
\begin{equation}
\rho=q\left[p_0(e^{-\psi/V_t}-1)-n_0(e^{\psi/V_t}-1)\right].
\end{equation}
Multiply Poisson's equation $\psi''=-\rho/\varepsilon$, with $\varepsilon$ the permittivity of silicon, by $2\psi'$. The left side becomes $(\psi'^2)'$. Integrating from the bulk, where $\psi=\psi'=0$, to the surface, and using $D^2=\varepsilon^2\psi'^2$ there,
\begin{align}
D^2=2q\varepsilon\big[&p_0(\psi_s-V_t+V_te^{-\psi_s/V_t})\nonumber\\
&+n_0(V_te^{\psi_s/V_t}-V_t-\psi_s)\big].
\label{body}
\end{align}
At $\psi_s=0$ both brackets vanish, so $D=0$. With no dielectric or interface charge, the same $D$ enters the gate.

In the gate, let $y$ be the bulk potential minus the local potential. Electrons have density $N_Pe^{-y/V_t}$ and holes are negligible, so $\rho=qN_P(1-e^{-y/V_t})$. Since $y=\phi^{\rm bulk}_{\rm gate}-\phi$, Poisson's equation reads $y''=+\rho/\varepsilon$. The same integration gives
\begin{equation}
D^2=2q\varepsilon N_P\left[\psi_p-V_t\left(1-e^{-\psi_p/V_t}\right)\right].
\label{gate}
\end{equation}
The bracket is zero at $\psi_p=0$. Its derivative, $1-e^{-\psi_p/V_t}$, has the sign of $\psi_p$, so the bracket is positive everywhere else. Therefore
\begin{equation}
\psi_s=0\ \Rightarrow\ D=0\ \Rightarrow\ \psi_p=0
\ \Rightarrow\ V_{FB}=\phi_{ms}.
\end{equation}

The physical reason is charge balance. A depleted gate exposes positive donors, and the field lines leaving them must end on negative charge. In this structure that charge can lie only in the body, and a flat body has none.

A numerical solution of Poisson's equation through the whole stack, made without equations (\ref{body}) and (\ref{gate}), gives $V_{FB}=-1.0536$ V. It gives the same value for an ideal gate, meaning one with the same work function that cannot bend.

Changing the gate doping does move $V_{FB}$, but by another route. Lowering $N_P$ to $10^{19}$ cm$^{-3}$ shifts it by $V_t\ln5=42$ mV, to $-1.012$ V, because the bulk Fermi level moves. The gate is still flat at that voltage. Fermi--Dirac statistics enlarge the shift to about 55 mV, by the same route.

\section{Where the 39 mV belongs}

Define threshold by $\psi_s=2\phi_F$, with $\phi_F=V_t\ln(N_A/n_i)$, so that $2\phi_F=0.9524$ V. Then $e^{2\phi_F/V_t}=p_0/n_0$, and equation (\ref{body}) becomes
\begin{align}
D_T^2&=2q\varepsilon\big[2\phi_Fp_0-V_tp_0+V_tn_0\nonumber\\
&\qquad\quad+V_tp_0-V_tn_0-2\phi_Fn_0\big]\nonumber\\
&=2q\varepsilon(p_0-n_0)\,2\phi_F\simeq2q\varepsilon N_A\,2\phi_F.
\label{DT}
\end{align}
The thermal terms of the holes and the inversion electrons cancel. The result is $D_T=0.562\ \mu$C/cm$^2$. It is positive, so the n$^+$ gate is depleted. Inserting (\ref{DT}) in (\ref{gate}) and dividing by $2q\varepsilon N_P$,
\begin{equation}
\psi_p-V_t\left(1-e^{-\psi_p/V_t}\right)=u,\qquad
u=2\phi_F\frac{N_A}{N_P}.
\label{drop}
\end{equation}
For the example $u=0.9524\ {\rm V}/50=19.0$ mV, and the root is $\psi_p=39.2$ mV. As a check, $39.2-25.85\,(1-e^{-1.516})=19.0$ mV.

Two limits help to read this number. For $\psi_p\ll V_t$ the bracket in (\ref{gate}) is $\psi_p^2/2V_t$, so $\psi_p\simeq\sqrt{2V_tu}$, here 31 mV. For $\psi_p\gg V_t$ the exponential disappears and $\psi_p\simeq u+V_t$, here 45 mV. The example lies between them. The full-depletion estimate $\psi_p=u$ omits $V_t$ and gives about half the drop.

The threshold voltage follows from (\ref{balance}):
\begin{align}
V_T&=\phi_{ms}+2\phi_F+\frac{D_T}{C_{ox}}+\psi_p\nonumber\\
&=-1.0536+0.9524+0.2581+0.0392\nonumber\\
&=0.196\ {\rm V}.
\end{align}
An ideal gate has the same first three terms, because $\psi_s$ alone fixes $D_T$. Its threshold is 0.157 V. The manuscript's 39 mV is thus a shift of threshold, at fixed body doping, dielectrics and work function.

Whether the magnitude of $V_T$ rises depends on its sign. If $V_0$ is the ideal-gate threshold,
\begin{equation}
(V_0+\psi_p)^2-V_0^2=\psi_p(2V_0+\psi_p),
\end{equation}
which is positive when $V_0>-\psi_p/2$. An enhancement-mode n-channel device, with $V_0>0$, satisfies this. The mirror p-channel device, with a p$^+$ gate on an n-type body, has all signs reversed and goes from $-0.157$ to $-0.196$ V. With $N_A=10^{17}$ cm$^{-3}$ and the other parameters held, however, the n-channel threshold is already negative. Depletion then moves it from $-84$ to $-74$ mV, and its magnitude falls.

The numerical solution shows the gate bending passing through zero:
\begin{center}
\begin{tabular}{rrrr}
$V_G$ (V) & $\psi_s$ (V) & $\psi_p$ (mV) & SiO$_2$ field (MV/cm)\\
$-1.554$ & $-0.112$ & $-33.8$ & $-2.24$\\
$-1.054$ & $0$ & $0$ & $0$\\
$0.196$ & $0.952$ & $39.2$ & $1.63$\\
$1.200$ & $1.107$ & $253.7$ & $5.63$
\end{tabular}
\end{center}
Below flat band the gate is accumulated. At 1.2 V the drop is in the large-bending limit. There $u$ is replaced by $D^2/(2q\varepsilon N_P)$, which scales as the square of the field: $19.05\times(5.632/1.628)^2\simeq228$ mV, and adding $V_t$ gives 254 mV. At that gate voltage the gate holds 21\% less charge than an ideal gate would.

\section{The capacitance evidence}

The capacitance reading needs its own explanation, since the gate is flat at $V_{FB}$. Zero bending does not mean zero response. Differentiating (\ref{balance}) with respect to $D$, and writing $C=dD/dV_G$,
\begin{equation}
\frac1C=\frac{d\psi_s}{dD}+\frac1{C_{ox}}+\frac{d\psi_p}{dD}.
\end{equation}
Near flat band, (\ref{gate}) reduces to $D^2=q\varepsilon N_P\psi_p^2/V_t$. Taking the root for which $D$ and $\psi_p$ have the same sign,
\begin{equation}
\psi_p=\frac{L_{\rm gate}}{\varepsilon}D,\qquad
L_{\rm gate}=\sqrt{\frac{\varepsilon V_t}{qN_P}}.
\end{equation}
Equation (\ref{body}), with $n_0$ neglected, gives the same form with $N_A$ in place of $N_P$. Hence
\begin{equation}
\frac1{C_{FB}}=\frac1{C_{ox}}+\frac{L_{\rm body}}{\varepsilon}
+\frac{L_{\rm gate}}{\varepsilon}.
\label{CFB}
\end{equation}
The Debye lengths are 4.09 nm in the body and 0.578 nm in the gate. Silicon has three times the permittivity of SiO$_2$, so the equivalent SiO$_2$ thicknesses are
\begin{equation}
1.585+\frac{4.09}{3}+\frac{0.578}{3}=3.141\ {\rm nm}.
\end{equation}
The gate term is 0.193 nm, or 6.1\% of the total, and this is the share of a small voltage step that the gate takes at flat band. It lowers $C_{FB}$ from 1.171 to 1.100 $\mu$F/cm$^2$.

The manuscript looks for the voltage at which the real stack reaches 1.171 $\mu$F/cm$^2$, the value without the gate term. To reach it, the body and gate must be driven into accumulation, where their charge responds more strongly to bending. The numerical solution puts that voltage 27 mV below the true $V_{FB}$. In this semiclassical model the displacement comes from the reading criterion, and using (\ref{CFB}) as the criterion removes it. For a real gate the criterion must also allow for the wave nature of the electrons, discussed below: with a hard wall, Boltzmann statistics and a classical body, it raises the gate length in (\ref{CFB}) from 0.58 to about 1.2 nm and lowers $C_{FB}$ to about 1.03 $\mu$F/cm$^2$. The same effect on the holes of the body is larger: with a hard wall it raises the body length from 4.09 to between 5.1 and 5.4 nm, depending on the hole masses, and lowers $C_{FB}$ further, to 0.91--0.93 $\mu$F/cm$^2$. The size of the false displacement changes too: with the quantum gate and a classical body, 1.171 $\mu$F/cm$^2$ is reached about 68 mV below the zero-field voltage, so the value of 27 mV belongs to the semiclassical model only. In either case a displaced reading arises from the criterion, and it is not evidence that gate depletion shifts $V_{FB}$.

\section{Conditions the manuscript must state}

\subsection*{No charge, including at the gate interface}

Suppose a sheet charge $Q$ per area lies at the SiO$_2$/body interface. At flat band the body charge is still zero, so neutrality requires a gate charge $D=-Q$, and
\begin{equation}
V_{FB}=\phi_{ms}-\frac{Q}{C_{ox}}+\psi_p(D=-Q).
\end{equation}
For $Q/q=-2\times10^{12}$ cm$^{-2}$ the gate is depleted at flat band, and $V_{FB}=-1.0536+0.1471+0.0202=-0.886$ V. Here gate depletion does contribute, by 20 mV.

This matters for the effective work function. Suppose the SiO$_2$ thickness is varied at fixed $Q$ and $V_{FB}$ is extrapolated to zero equivalent thickness. The term $Q/C_{ox}$ vanishes but $\psi_p$ does not, so the intercept is $-1.033$ V instead of $-1.054$ V.

If the same sheet lies at the gate/HfO$_2$ interface, the gate charge balances it locally. The dielectric field is then zero at flat band, yet the gate bends by the same 20 mV and $V_{FB}=-1.033$ V.

A neutral dipole layer behaves differently. A layer inside the HfO$_2$, with the potential 0.2 V higher on its gate side, moves $V_{FB}$ to $-0.854$ V and leaves the gate flat, because no field extends outside the layer.

\subsection*{Opposite doping types}

A p$^+$ gate on the same p-type body is accumulated at threshold. Its charge density is $qN_P(e^{y/V_t}-1)$, with $N_P$ now the acceptor density, and integration as before gives $V_t(e^{\psi_p/V_t}-1)-\psi_p=u$. The root is 26 mV. A gate drop at threshold is therefore not by itself evidence of depletion.

\subsection*{A local relation between density and potential}

Electron waves vanish at a high barrier, so electrons are depleted next to the dielectric even when no field enters the gate. The displaced electrons and the exposed donors form a neutral dipole. A modified local density approximation, with Boltzmann statistics and silicon masses for a (100) surface, gives $\psi_p=-66$ mV at flat band with zero field at the interface, when the body is kept classical. In that case the statement about the interface field survives; the statement about the bending does not. Holes in the body are displaced from the barrier too, which bends the body at zero field by $\psi_s\approx-11$ to $-14$ mV for a hard wall, depending on the hole masses. Flat band must then be defined by zero interface field instead of $\psi_s=0$.

This offset belongs to the effective work function. Between flat band and threshold $\psi_p$ then rises by 59 mV, which is the threshold shift relative to an ideal gate with the same $V_{FB}$. Relative to an ideal gate with $V_{FB}=\phi_{ms}$, the two contributions nearly cancel.

These values are rough. The masses are those of a (100) surface, an orientation that the grains of a polysilicon gate do not share. The approximation assumes a potential that varies little over the thermal length of the electrons, $\hbar/\sqrt{2mk_BT}$ (1.3 to 2.8 nm), while this gate screens within 0.58 nm. Solving the Schr\"odinger and Poisson equations together, with the same statistics and a hard wall, gives $-85$ mV at flat band and a rise of 72 mV. The near-cancellation remains, but what is left over, about $-13$ mV for a hard wall and within about 3 mV of zero, on either side, for barriers of 1.5 to 3.1 eV, depends on the statistics and the barrier height.

\section{Comparison with a real gate stack}

The parameters are rough typical values for early transistors with polysilicon on HfO$_2$. The assumption such devices break most visibly is that of an inert gate interface: Fermi-level pinning there can move $V_{FB}$ by a few tenths of a volt, as a rough size, which exceeds every gate drop near threshold found here. Boltzmann statistics are also strained at this gate doping. Fermi--Dirac statistics raise the threshold drop from 39 to 45 mV and move $V_{FB}$ by $-16$ mV through the Fermi level, while the semiclassical gate remains flat at flat band. They also enlarge the displacement of the capacitance reading from 27 to 36 mV. Confinement of the inversion layer, estimated with a triangular well, requires about 80 mV more surface potential for the same inversion charge, so the absolute $V_T$ above is not a prediction for a device. The SiO$_2$ field of 1.6 MV/cm at threshold is well below a rough breakdown field of 10 MV/cm. With rough barriers of 3.1 eV (SiO$_2$) and 1.5 eV (HfO$_2$), the tunnelling current at flat band is of order $10^{-5}$ A/cm$^2$, and its resistive drop in a 100 nm gate is negligible. Band-gap narrowing, incomplete dopant activation and grain boundaries are not included. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Temperature: 300 K
Thermal voltage: 25.85 mV
Intrinsic density: 1.0e+10 cm^-3
Body doping N_A: 1.0e+18 cm^-3
Gate doping N_P: 5.0e+19 cm^-3
HfO2 3.0 nm, k=20.0; SiO2 1.0 nm, k=3.9; Si k=11.7
Equivalent oxide thickness: 1.585 nm
C_ox: 2.179 uF/cm2
phi_ms, formula: -1.0536 V
V_FB, Poisson, poly gate: -1.0536 V
V_FB, Poisson, ideal gate: -1.0536 V
2 phi_F: 0.9524 V
D at threshold, formula: 0.5623 uC/cm2
D at threshold, Poisson: 0.5623 uC/cm2
D_T/C_ox: 0.2581 V
Gate drop, full depletion: 19.0 mV
Gate drop, with V_t term: 39.2 mV
Gate drop, Poisson: 39.2 mV
V_T, ideal gate: 0.1570 V
V_T, poly gate: 0.1962 V
Bias table: V_G (V), psi_s (V), psi_p (mV), SiO2 field (MV/cm)
   -1.554  -0.1116   -33.80   -2.237
   -1.054  -0.0000    -0.00   -0.000
    0.196   0.9524    39.23    1.628
    1.200   1.1072   253.71    5.632
Gate charge lost at 1.2 V against ideal gate: 21.2 %
p-channel V_T: ideal -0.1570 V, poly -0.1962 V
N_A=1e+17 cm^-3: V_T ideal -0.0843 V, poly -0.0744 V
p+ gate on p body, drop at threshold: 26.1 mV
V_FB at N_P=1e+19 cm^-3: -1.0119 V
Sheet charge number (negative): 2.0e+12 cm^-2
V_FB, sheet at body interface: -0.8863 V
-Q/C_ox of that sheet: 147.1 mV
Gate bending at that flat band: 20.2 mV
V_FB extrapolated to zero EOT: -1.0334 V
V_FB, same sheet at gate interface: -1.0334 V
V_FB with 0.2 V dipole layer: -0.8536 V
Debye lengths: body 4.09 nm, gate 0.578 nm
C at flat band, ideal gate: 1.1714 uF/cm2
C at flat band, poly gate: 1.0996 uF/cm2
Gate share of a small step at flat band: 6.1 %
False V_FB shift from ideal-gate C: -26.8 mV
Fermi-Dirac: gate drop at threshold: 45.3 mV
Fermi-Dirac: V_FB change: -16.3 mV
Confinement: extra psi_s for equal charge: 80.0 mV
Gate dark layer: V_FB change: -65.6 mV
Gate dark layer: psi_p rise, V_FB to V_T: 59.3 mV
Tunnel current at flat band, rough: 2e-05 A/cm2
Its ohmic drop in 100 nm gate, rough: 9e-13 V
SiO2 field at threshold: 1.63 MV/cm
HfO2 field at threshold: 0.32 MV/cm
\end{verbatim}
